# Why a negative D11 does not prove instability in ternary diffusion

Take a binary alloy with atomic fraction \(x\) of one component. Let \(f(x)\) be the free energy per atom. The flux, divided by the number density of atoms, is driven by the gradient of \(f'(x)\):

\[
J=-L\,\nabla f'(x)=-L f''(x)\,\nabla x ,\qquad D=L f'' .
\]

The second law requires \(L>0\), so \(D<0\) means \(f''<0\). A small composition wave \(c\cos kz\), long enough for gradient energy to be neglected, obeys \(\dot c=-k^2Dc\) and grows. In a binary, a negative diffusivity does prove instability.

It is tempting to carry this over to a ternary alloy. There the main diffusivity \(D_{11}\) gives the flux of component 1 down its own gradient. If \(D_{11}<0\) and \(x_2\) is uniform at the start, component 1 runs uphill and a bump in \(x_1\) at first grows. The alloy then seems bound to unmix, but this conclusion does not follow. The matrices

\[
L=\begin{pmatrix}1&-2\\-2&5\end{pmatrix},\qquad
G=\begin{pmatrix}1&1\\1&2\end{pmatrix}
\]

of mobility and free-energy curvature give \(D_{11}=-1\) in a stable alloy.

**Where the matrix D comes from**

Let \(x_1,x_2\) be independent and \(x_3=1-x_1-x_2\). Atomic volumes are taken as equal, and fluxes are measured in the frame where \(J_1+J_2+J_3=0\). Since \(df=\sum_k\mu_k\,dx_k\) with \(dx_3=-dx_1-dx_2\),

\[
\frac{\partial f}{\partial x_j}=\mu_j-\mu_3 ,\qquad
G_{ij}=\frac{\partial^2 f}{\partial x_i\partial x_j}.
\]

The rate of free-energy loss per atom is \(-\sum_{k=1}^3 J_k\cdot\nabla\mu_k\). Putting \(J_3=-J_1-J_2\) turns it into \(-\sum_{i=1}^2 J_i\cdot\nabla(\mu_i-\mu_3)\). The differences \(\mu_i-\mu_3\) are therefore the proper driving potentials, and the linear law is

\[
J_i=-\sum_j L_{ij}\nabla(\mu_j-\mu_3)=-\sum_{j,m}L_{ij}G_{jm}\nabla x_m ,\qquad D=LG .
\]

Onsager reciprocity makes \(L\) symmetric. The second law, with all independent fluxes dissipative, makes it positive definite. Here \(L_{11}=1\) and \(\det L=5-4=1\), so it is. For \(G\), likewise, \(G_{11}=1\) and \(\det G=2-1=1\). The product is

\[
D=\begin{pmatrix}1-2&1-4\\-2+5&-2+10\end{pmatrix}
=\begin{pmatrix}-1&-3\\3&8\end{pmatrix}.
\]

The negative entry has a traceable cause:

\[
D_{11}=L_{11}G_{11}+L_{12}G_{12}=1-2=-1 .
\]

A gradient of \(x_1\) alone raises \(\mu_1-\mu_3\), which drives component 1 downhill with strength 1. It also raises \(\mu_2-\mu_3\), which through the cross mobility drives component 1 uphill with strength 2.

If either \(L_{12}\) or \(G_{12}\) vanishes, then \(D_{11}=L_{11}G_{11}\). A negative \(D_{11}\) then requires \(G_{11}<0\), and the binary argument holds again. The belief can fail only when both couplings are present and have opposite signs, so that \(L_{12}G_{12}<0\).

**What decides stability**

For a small wave with amplitudes \(c=(c_1,c_2)^T\), conservation of atoms gives \(\dot c=-k^2Dc\). Growth or decay at long times depends on the eigenvalues of \(D\). Because \(L\) is symmetric and positive definite, it has a symmetric, invertible square root, and

\[
L^{-1/2}D\,L^{1/2}=L^{-1/2}LG\,L^{1/2}=L^{1/2}GL^{1/2}\equiv S .
\]

The matrix \(S\) is symmetric and has the eigenvalues of \(D\), which are therefore real. For any vector \(v\),

\[
v^TSv=(L^{1/2}v)^TG\,(L^{1/2}v).
\]

If \(G\) is positive definite, the right side is positive for every \(v\ne0\), so all eigenvalues of \(D\) are positive. If instead \(w^TGw<0\) for some \(w\), the choice \(v=L^{-1/2}w\) makes \(v^TSv<0\), and \(D\) has a negative eigenvalue. Apart from the marginal case of a zero eigenvalue, the uniform state is linearly stable if and only if \(G\) is positive definite.

For the matrices above, the trace of \(D\) is 7 and its determinant is \(-8+9=1\), so

\[
\lambda^2-7\lambda+1=0,\qquad
\lambda=\frac{7\pm\sqrt{45}}2 ,\qquad s=0.1459,\quad f=6.854 .
\]

In the wave calculation below, \(s\) and \(f\) denote the slow and fast eigenvalues. Both are positive, and every small wave finally decays.

The free energy shows the same thing. Up to a constant factor, the excess free energy of the wave is \(F=\tfrac12c^TGc\). Since \(G\) is symmetric,

\[
\dot F=c^TG\dot c=-k^2c^TGLGc=-k^2(Gc)^TL(Gc)<0 .
\]

For a wave in component 1 alone, \(c=(1,0)^T\), the driving forces have amplitudes \(Gc=(1,1)^T\) and the fluxes they cause have amplitudes \(LGc=(-1,3)^T\), both in units of \(k\). The dissipation is \(1\cdot(-1)+1\cdot3=2\) in units of \(k^2\). Component 1 contributes \(-1\) by moving uphill, and component 2 pays for it with \(+3\).

**What a negative \(D_{11}\) does mean**

Give \(D\) a unit \(D_0\) and use the reduced time \(\tau=k^2D_0t\). The first row of the wave equation is

\[
\frac{dc_1}{d\tau}=c_1+3c_2 .
\]

Starting from \(c_1=1,\ c_2=0\), the amplitude \(c_1\) does grow at first, with slope 1. Write \(c_1=Ae^{-s\tau}+Be^{-f\tau}\). The starting value and slope require

\[
A+B=1,\qquad -sA-fB=1 .
\]

Adding \(f\) times the first equation to the second gives \((f-s)A=f+1\). Then \(B=1-A\), so

\[
c_1=\frac{(f+1)e^{-s\tau}-(s+1)e^{-f\tau}}{f-s}
=1.171\,e^{-s\tau}-0.171\,e^{-f\tau}.
\]

At the maximum the derivative vanishes:

\[
e^{(f-s)\tau}=\frac{f(s+1)}{s(f+1)} .
\]

Here \(fs=\det D=1\), so \(f(s+1)=1+f\) and the right side is \(1/s=f\). The peak lies at

\[
\tau=\frac{\ln f}{f-s}=0.287 ,\qquad c_1=1.099 .
\]

The growth stops after 10 per cent. Meanwhile component 2 has built up an opposite wave. At the peak \(dc_1/d\tau=0\), so \(c_2=-c_1/3=-0.366\), just enough to halt the uphill flux. Later the slow mode remains. The first row of \((D-s)c=0\) reads \((-1-s)c_1=3c_2\), so \(c_2=-0.382\,c_1\), and both amplitudes decay together.

**An alloy with these matrices**

The matrices can arise from ordinary atomic motion. Let each component move through the lattice with flux \(j_k=-x_kM_k\nabla\mu_k\) and mobility \(M_k>0\). The flux in the chosen frame is \(J_i=j_i-x_i\sum_kj_k\). The Gibbs–Duhem relation \(\sum_kx_k\nabla\mu_k=0\) gives \(\nabla\mu_k=\sum_{j=1}^2(\delta_{jk}-x_j)\nabla(\mu_j-\mu_3)\), and hence

\[
L_{ij}=\sum_{k=1}^3(\delta_{ik}-x_i)(\delta_{jk}-x_j)\,x_kM_k .
\]

Choose \(x=(0.2,\,0.5,\,0.3)\), measure \(G\) in \(6kT\) and \(L\) in \(D_0/(6kT)\), and set \(D_0=10^{-10}\) cm²/s. (In \(kT\), \(k\) is Boltzmann's constant.) The required tracer diffusivities \(M_kkT\) are \(2.78\times10^{-11}\), \(6.39\times10^{-10}\) and \(2.78\times10^{-11}\) cm²/s, all positive. In the unit of \(L\), the products \(x_kM_k\) are 0.333, 19.17 and 0.5, so that

\[
L_{12}=-0.4(0.333)-0.1(19.17)+0.1(0.5)=-2.00 .
\]

The large negative term comes from the fast component 2: when it moves one way, the frame correction carries component 1 the other way.

The curvature follows from a regular solution, a mean-field model with (\(f\) again being the free energy per atom)

\[
\frac f{kT}=\sum_kx_k\ln x_k+w_{12}x_1x_2+w_{13}x_1x_3+w_{23}x_2x_3
\]

and \(w_{12}=0.500,\ w_{13}=1.167,\ w_{23}=-3.333\). Differentiation gives, in units of \(kT\),

\[
\begin{aligned}
\frac1{x_1}+\frac1{x_3}-2w_{13}&=8.333-2.333=6,\\
\frac1{x_3}+w_{12}-w_{13}-w_{23}&=3.333+0.500-1.167+3.333=6,\\
\frac1{x_2}+\frac1{x_3}-2w_{23}&=5.333+6.667=12 ,
\end{aligned}
\]

which, divided by 6, are \(G_{11}=1\), \(G_{12}=1\) and \(G_{22}=2\) in the unit \(6kT\). Linear stability alone would not exclude unmixing by a large fluctuation. On a grid of spacing 0.01 across the interior of the composition triangle, however, the least eigenvalue of the curvature matrix is \(0.51\,kT\). This model therefore shows no sign of a miscibility gap.

For a wavelength of 10 µm, \(k=6283\) cm⁻¹ and \(1/(k^2D_0)=253\) s. The wave in \(x_1\) peaks at \(0.287\times253=73\) s and is back at its starting height at 274 s. The slow mode decays with time constant \(253.3/0.1459=1736\) s, about 29 minutes. At the peak of \(c_1\), \(F\) has already dropped to 67 per cent of its initial value.

A nonlinear simulation built from the atomic fluxes and chemical potentials, with the mobilities held fixed, tests this account. For an initial amplitude of 0.001 in \(x_1\), its wave amplitudes differ from linear theory by at most \(2.2\times10^{-4}\) of the initial amplitude at the times compared. With amplitude 0.02, the free energy falls from each recorded time to the next, while \(c_1\) still rises to 1.099 times its start. The numerical output lists the amplitudes from linear theory at nine times.

**The sign depends on the description**

Now treat component 2 as the dependent one. Substituting \(\nabla x_2=-\nabla x_1-\nabla x_3\),

\[
\begin{aligned}
J_1&=\nabla x_1+3\nabla x_2=-2\nabla x_1-3\nabla x_3,\\
J_3&=-J_1-J_2=2\nabla x_1+5\nabla x_2=-3\nabla x_1-5\nabla x_3 .
\end{aligned}
\]

The diffusivity matrix of the same alloy is now

\[
D'=\begin{pmatrix}2&3\\3&5\end{pmatrix},
\]

with no negative entry. The main diffusivity of component 1 has changed from \(-1\) to \(+2\) because the first description holds \(x_2\) uniform and the second holds \(x_3\) uniform. The trace is still 7 and the determinant \(10-9=1\), since a change of independent components is a similarity transformation. Stability belongs to these invariants.

**The sign fails in both directions**

Keep \(L\) fixed and change only the curvature:

\[
G_A=\begin{pmatrix}1&1\\1&\tfrac12\end{pmatrix},\quad
D_A=\begin{pmatrix}-1&0\\3&\tfrac12\end{pmatrix};\qquad
G_B=\begin{pmatrix}1&0\\0&-1\end{pmatrix},\quad
D_B=\begin{pmatrix}1&2\\-2&-5\end{pmatrix}.
\]

Case A has eigenvalues \(-1\) and \(0.5\) and is unstable. Its \(D_{11}\) is the same \(-1\) as in the stable alloy, so a wave in \(x_1\) starts to grow at the same rate, but here \(c_1=e^{\tau}\) and linear theory gives no turning point. Case B has \(D_{11}=+1\) and eigenvalues \(-2\pm\sqrt5\), or \(-4.24\) and \(0.24\). It is unstable despite its positive \(D_{11}\).

For a measured ternary matrix, given the conditions on \(L\), the test is that trace and determinant both be positive. If \(D_{11}<0\), this demands \(D_{22}>|D_{11}|\) and \(D_{12}D_{21}<D_{11}D_{22}<0\). Such a verdict can be delicate. Here the determinant is \(-8+9\), so with the main entries held fixed, a reduction of \(|D_{12}D_{21}|\) by more than one ninth would reverse it.

**Beside real alloys**

The scale \(D_0=10^{-10}\) cm²/s at 1400 K is a rough value for interdiffusion in hot nickel-base alloys; the matrices describe no particular alloy. The model needs a ratio of 23 between the tracer diffusivities, and \(w_{23}\), about \(-0.40\) eV, gives an equal mixture of components 2 and 3 a mixing energy of about \(-0.10\) eV per atom. In a nearest-neighbour mean-field model of the face-centred cubic lattice, the state still resists zone-edge ordering waves, with least curvature \(2.2\,kT\). This does not exclude an ordered phase forming by a first-order transition.

Real diffusion also has a vacancy wind, which the model omits. A random-alloy estimate with correlation factor 0.78 moves \(D_{11}\) from \(-1.00\) to \(-1.28\,D_0\) and raises the fast eigenvalue by 24 per cent, while the slow one changes by less than 0.2 per cent. The formula behind this estimate is approximate when the tracer diffusivities differ so much, and the true shifts of \(D_{11}\) and the fast eigenvalue may be larger. Coherency strain, with assumed misfits of 0.02 and 0.05 per unit fraction of components 1 and 2 and a biaxial modulus of 150 GPa, gives \(D_{11}=-1.05\,D_0\) and a fast eigenvalue 4 per cent higher. Both eigenvalues stay positive in each estimate. A furnace 10 K too hot speeds all rates by 19 per cent if they share an activation energy of 2.9 eV. In the nearest-neighbour model, gradient energy changes the entries of \(G\) by at most \(5\times10^{-9}\) in their unit at this wavelength; interactions of longer range could make this change larger or smaller, depending on their signs. Grain boundaries and imperfect vacancy sources are not sized here. Within the model, a composition wave in component 1 that grows for a minute is compatible with a stable solution, and the whole matrix is needed to decide.

## Calculated quantities

```
L [D0/(6kT)]: (1.000, -2.000; -2.000, 5.000)  G [6kT]: (1.000, 1.000; 1.000, 2.000)
D = L G [D0]: (-1.000, -3.000; 3.000, 8.000)
D11 parts L11*G11, L12*G12 [D0]: 1.0, -2.0
det L, det G, trace D, det D: 1.000, 1.000, 7.000, 1.000
eigenvalues of D [D0]: slow 0.14590, fast 6.85410
eigenvalues of L: [0.1716 5.8284]  of G: [0.382 2.618]
D from atomic fluxes [D0]: (-1.000, -3.000; 3.000, 8.000)
D with component 2 dependent, order 1,3 [D0]: (2.000, 3.000; 3.000, 5.000)
random cases: 2998; stable with D11<0: 27; unstable with D11>0: 1313
counterexample A: G (1.000, 1.000; 1.000, 0.500) D (-1.000, 0.000; 3.000, 0.500) eig [-1.   0.5]
counterexample B: G (1.000, 0.000; 0.000, -1.000) D (1.000, 2.000; -2.000, -5.000) eig [-4.2361  0.2361]
atomic fractions x1,x2,x3: [0.2 0.5 0.3]
tracer diffusivities 1,2,3 [cm^2/s]: 2.778e-11 6.389e-10 2.778e-11
regular-solution parameters w12,w13,w23 [kT]: 0.5000, 1.1667, -3.3333
least Hessian eigenvalue on composition grid [kT]: 0.512
D0 = 1.0e-10 cm^2/s, T = 1400 K, kT = 0.1206 eV
wavelength = 10.0 um, k = 6283.2 1/cm, 1/(k^2 D0) = 253.3 s
D11 = -1.00e-10 cm^2/s; eigenvalues 1.459e-11, 6.854e-10 cm^2/s
decay times: slow 1736 s, fast 37.0 s
c1 weights: slow 1.1708, fast -0.1708
peak of c1: tau 0.2869, t 72.7 s, c1/c1(0) 1.0989
c1 back at its start value: tau 1.0802, t 273.6 s
t [s], c1/c1(0), c2/c1(0), F/F(0), linear theory:
       0.0   1.0000   0.0000   1.0000
      25.3   1.0678  -0.2154   0.7730
      72.7   1.0989  -0.3663   0.6709
     152.0   1.0699  -0.4024   0.6075
     273.6   1.0000  -0.3817   0.5280
     506.6   0.8745  -0.3340   0.4037
    1013.2   0.6532  -0.2495   0.2252
    1736.2   0.4307  -0.1645   0.0979
    2533.0   0.2722  -0.1040   0.0391
largest gap, simulation (amplitude 0.001) to linear theory: 2.2e-04
simulation, amplitude 0.02: c1/c1(0) at linear peak time 1.0990
  its F/F(0) at the same times: 1.0000 0.7731 0.6709 0.6074 0.5278 0.4035 0.2251 0.0979 0.0391
vacancy wind (correlation factor 0.78): D11 -1.284 D0, eig 0.1461, 8.4655 D0
strain inputs: modulus 150 GPa, lattice parameter 0.36 nm, misfits [0.02 0.05]
coherency strain: D11 -1.048 D0, eig 0.1459, 7.1226 D0
gradient energy: largest change of G entries 4.7e-09 [6kT]
least curvature against fcc zone-edge ordering: 2.241 kT
temperature error +10 K at 2.9 eV: rates times 1.186
```
